# Why two isotropic dilatation centres do not attract at first order: test program

```python
"""
Result under test: two isotropic dilatation centres (force dipoles PA*delta_ij and
PB*delta_ij) in an infinite isotropic elastic medium have no bilinear interaction
energy at separation R > 0.  For spread sources E = -integral(pA*pB)/M.
Symbols: lam, mu Lame constants; M = lam + 2 mu; K bulk modulus; nu Poisson ratio;
G_ij Green function; a = P/(4 pi M) strength of the field u = a r/r^3.
P > 0 pushes outward.  Internal units: eV and nm.
Also sized: cubic anisotropy, dipole shape, core structure, softening, surface, charge.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.special import eval_legendre

GPA = 1e9 * 1e-27 / sc.e                       # eV/nm^3 per GPa
identity = np.eye(3)

# ---------- inputs: rough silicon values and round model strengths ----------
c_gpa = np.array([166.0, 64.0, 80.0])          # C11, C12, C44
cubic = c_gpa * GPA
lattice = 0.543                                # nm
eps_r = 11.7
dV = 0.010                                     # nm^3, interstitial +, vacancy -
q_shape = 3.0                                  # eV, traceless part of the dipole
R = 1.0                                        # nm
S = 50.0                                       # nm, radius of a free sphere

K = (cubic[0] + 2 * cubic[1]) / 3
mu = (cubic[0] - cubic[1] + 3 * cubic[2]) / 5
lam = K - 2 * mu / 3
M = lam + 2 * mu
nu = lam / (2 * (lam + mu))
isotropic = np.array([M, lam, mu])
PI, PV = K * dV, -K * dV
aI, aV = PI / (4 * np.pi * M), PV / (4 * np.pi * M)
omega = lattice**3 / 8
bond = np.sqrt(3) * lattice / 4
scale = abs(PI * PV) / (4 * np.pi * M * R**3)  # size of a generic dipole energy


# ---------- Green functions ----------
def kelvin(x):
    r = np.linalg.norm(x, axis=-1)[..., None, None]
    nn = x[..., :, None] * x[..., None, :] / r**2
    return ((3 - 4 * nu) * identity + nn) / (16 * np.pi * mu * (1 - nu) * r)


def christoffel(n, c):
    c11, c12, c44 = c
    nn = n[..., :, None] * n[..., None, :]
    return c44 * identity + (c12 + c44) * nn + (c11 - c12 - 2 * c44) * nn * identity


def line_green(x, c, n_angle=64):
    """Green function from the inverse Christoffel matrix on the circle normal to x."""
    r = np.linalg.norm(x, axis=-1)[..., None]
    t = x / r
    e1 = np.cross(t, np.array([0.31, -0.52, 0.79]))
    e1 = e1 / np.linalg.norm(e1, axis=-1)[..., None]
    e2 = np.cross(t, e1)
    psi = np.pi * np.arange(n_angle)[:, None] / n_angle
    z = np.cos(psi) * e1[..., None, :] + np.sin(psi) * e2[..., None, :]
    return np.linalg.inv(christoffel(z, c)).mean(axis=-3) / (4 * np.pi * r[..., None])


def second_derivatives(green, x, h=5e-4):
    e = h * identity
    out = np.empty(x.shape[:-1] + (3, 3, 3, 3))
    for k in range(3):
        for m in range(3):
            out[..., k, m, :, :] = (green(x + e[k] + e[m]) - green(x + e[k] - e[m])
                                    - green(x - e[k] + e[m])
                                    + green(x - e[k] - e[m])) / (4 * h * h)
    return out


def pair_energy(green, dipole_a, dipole_b, x):
    """Work definition: minus dipole_b contracted with the strain made by dipole_a."""
    d2 = second_derivatives(green, x)
    return np.einsum('ik,jl,...klij->...', dipole_b, dipole_a, d2)


def green_iso(x):
    return line_green(x, isotropic)


def green_cubic(x):
    return line_green(x, cubic)


directions = np.array([[1.0, 0, 0], [1, 1, 0], [1, 1, 1]])
directions /= np.linalg.norm(directions, axis=1)[:, None]
generic = np.array([0.48, 0.60, 0.64])
generic /= np.linalg.norm(generic)

# ---------- Kelvin function, its divergence and double divergence ----------
assert np.allclose(kelvin(R * directions), green_iso(R * directions), rtol=1e-10,
                   atol=1e-16)
xs = sp.symbols('x y z', real=True)
smu, snu = sp.symbols('mu nu', positive=True)
sr = sp.sqrt(sum(v**2 for v in xs))
sM = 2 * smu * (1 - snu) / (1 - 2 * snu)
sG = [[((3 - 4 * snu) * int(i == j) / sr + xs[i] * xs[j] / sr**3)
       / (16 * sp.pi * smu * (1 - snu)) for j in range(3)] for i in range(3)]
divG = [sum(sp.diff(sG[i][j], xs[j]) for j in range(3)) for i in range(3)]
for i in range(3):
    assert sp.simplify(divG[i] + xs[i] / (4 * sp.pi * sM * sr**3)) == 0
assert sp.simplify(sum(sp.diff(divG[i], xs[i]) for i in range(3))) == 0

# ---------- strain field of the interstitial from the numerical Green function ------
d2_iso = second_derivatives(green_iso, R * generic)
grad_u = -PI * np.einsum('kjij->ik', d2_iso)
strain = (grad_u + grad_u.T) / 2
strain_formula = aI * (identity - 3 * np.outer(generic, generic)) / R**3
assert np.allclose(strain, strain_formula, atol=1e-3 * aI / R**3)
radial_strain = generic @ strain @ generic
side = np.cross(generic, [0, 0, 1.0])
side /= np.linalg.norm(side)
hoop_strain = side @ strain @ side

# ---------- the main result, with a cubic medium as the case that must differ ------
E_iso = pair_energy(green_iso, PI * identity, PV * identity, R * directions)
assert np.max(np.abs(E_iso)) < 1e-3 * scale    # finite-difference error only
E_cubic = pair_energy(green_cubic, PI * identity, PV * identity, R * directions)
assert np.max(np.abs(E_cubic)) > 0.1 * scale

# ---------- overlap law for Gaussian sources, quadrature of the Green function ------
width = 0.10                                   # nm, each source
s2 = 2 * width**2                              # variance of the relative coordinate


def gaussian(distance2):
    return np.exp(-distance2 / (2 * s2)) / (2 * np.pi * s2)**1.5


def gaussian_pair_energy(sep):
    node, weight = np.polynomial.legendre.leggauss(240)
    r_max = sep + 10 * np.sqrt(s2)
    r = (node + 1) * r_max / 2
    rr, cc = np.meshgrid(r, node, indexing='ij')
    ww = np.outer(weight * r_max / 2 * r**2, weight) * 2 * np.pi
    x = np.stack([rr * np.sqrt(1 - cc**2), 0 * rr, rr * cc], axis=-1)
    y = x - np.array([0, 0, sep])
    rho = gaussian(np.sum(y**2, axis=-1))[..., None, None]
    hess = rho * (y[..., :, None] * y[..., None, :] / s2**2 - identity / s2)
    return PI * PV * np.sum(ww * np.sum(hess * kelvin(x), axis=(-1, -2)))


E_gauss_near = gaussian_pair_energy(0.3)
E_gauss_near_law = -PI * PV * gaussian(0.3**2) / M
E_gauss_far = gaussian_pair_energy(R)
assert abs(E_gauss_near / E_gauss_near_law - 1) < 1e-6
assert abs(E_gauss_far) < 1e-6 * scale

# ---------- free sphere: surface relaxation and volume change ----------
sa, sc1, sS, sK, sm, rad = sp.symbols('a c S K m r', positive=True)
su = sa / rad**2 + sc1 * rad
slam = sK - 2 * sm / 3
traction = (slam + 2 * sm) * sp.diff(su, rad) + 2 * slam * su / rad
c_image = sp.solve(traction.subs(rad, sS), sc1)[0]
assert sp.simplify(3 * c_image - 4 * sm * sa / (sK * sS**3)) == 0
volume_change = 4 * sp.pi * sS**2 * su.subs(rad, sS).subs(sc1, c_image)
assert sp.simplify(volume_change - 4 * sp.pi * sa * (slam + 2 * sm) / sK) == 0
E_image = -PV * 4 * mu * aI / (K * S**3)


# ---------- cubic medium: harmonic series against finite differences ----------
def sphere_grid(n):
    node, weight = np.polynomial.legendre.leggauss(n)
    phi = 2 * np.pi * (np.arange(2 * n) + 0.5) / (2 * n)
    c, p = np.meshgrid(node, phi, indexing='ij')
    s = np.sqrt(1 - c**2)
    pts = np.stack([s * np.cos(p), s * np.sin(p), c], axis=-1).reshape(-1, 3)
    return pts, np.repeat(weight, 2 * n) * np.pi / n


grid, grid_w = sphere_grid(40)
g_long = np.einsum('ni,nij,nj->n', grid, np.linalg.inv(christoffel(grid, cubic)), grid)


def harmonic_energy(l_max):
    total = np.zeros(3)
    for l in range(0, l_max + 1, 2):
        legendre = eval_legendre(l, np.clip(directions @ grid.T, -1, 1))
        g_l = (2 * l + 1) / (4 * np.pi) * legendre @ (grid_w * g_long)
        total += l * (l + 1) * eval_legendre(l, 0.0) * g_l
    return -PI * PV * total / (4 * np.pi * R**3)


E_series = harmonic_energy(24)
E_top = np.max(np.abs(E_cubic))
assert np.allclose(E_series, E_cubic, atol=2e-3 * E_top)
shift_series = np.max(np.abs(E_series - harmonic_energy(16)))
E_coarse = pair_energy(lambda x: line_green(x, cubic, 16), PI * identity,
                       PV * identity, R * directions)
shift_angle = np.max(np.abs(E_cubic - E_coarse))
assert max(shift_series, shift_angle) < 0.01 * E_top
E_double = pair_energy(green_cubic, PI * identity, PV * identity, 2 * R * directions)
assert np.allclose(8 * E_double, E_cubic, atol=2e-3 * E_top)
pts, pts_w = sphere_grid(14)
E_all = pair_energy(green_cubic, PI * identity, PV * identity, R * pts)
E_mean = np.sum(pts_w * E_all) / (4 * np.pi)
assert abs(E_mean) < 2e-3 * E_top

# ---------- non-spherical interstitial in the isotropic medium ----------
axis = directions[1]
Q = q_shape * (np.outer(axis, axis) - identity / 3)
across = np.array([0, 0, 1.0])
E_shape = []
for n in (axis, across):
    numeric = pair_energy(green_iso, PV * identity, Q, R * n)
    formula = 3 * aV * (n @ Q @ n) / R**3
    assert abs(numeric - formula) < 1e-3 * abs(formula)
    E_shape.append(formula)

# ---------- tetrahedral cores: explicit sum over point forces ----------
tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def core_energy(sep):
    """Interstitial core (orientation -1) at the origin, vacancy core (+1) at sep."""
    total = 0.0
    for na in -tetra:
        for nb in tetra:
            fa, fb = 3 * PI / (4 * bond) * na, 3 * PV / (4 * bond) * nb
            total -= fa @ kelvin(sep + bond * (nb - na)) @ fb
    return total


far = 20.0
odd_part = (core_energy(far * directions[2]) - core_energy(-far * directions[2])) / 2
core_law = -10 * PI * PV * bond / (4 * np.pi * M)
assert abs(odd_part * far**4 / core_law - 1) < 0.02   # next odd term is (bond/far)^2
assert abs(core_energy(far * directions[2])) * far**3 < 0.2 * scale * R**3
E_core_plus = core_energy(R * directions[2])
E_core_minus = core_energy(-R * directions[2])

# ---------- softened vacancy: energy change at unrelaxed strain ----------
E_soft = -0.5 * 2 * mu * omega * np.sum(strain**2)
E_soft_law = -6 * mu * omega * aI**2 / R**6
assert abs(E_soft / E_soft_law - 1) < 1e-3

# ---------- charge and temperature ----------
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * eps_r * 1e-9)      # eV nm
E_coulomb = -coulomb / R
kT = [sc.k * T / sc.e for T in (300.0, 1300.0)]

# ---------- printed numbers ----------
print("C11, C12, C44 (GPa, rough Si):", *c_gpa)
print(f"lattice constant (nm): {lattice:.3f}; eps_r: {eps_r}")
print(f"K, mu, M Voigt (GPa): {K/GPA:.1f}, {mu/GPA:.1f}, {M/GPA:.1f}")
print(f"K, mu, M (eV/nm^3): {K:.1f}, {mu:.1f}, {M:.1f}")
print(f"Poisson ratio: {nu:.3f}")
print(f"atomic volume (nm^3): {omega:.4f}; bond (nm): {bond:.4f}")
print(f"relaxation volumes I, V (nm^3): {dV:+.3f}, {-dV:+.3f}")
print(f"dipole strengths I, V (eV): {PI:+.3f}, {PV:+.3f}")
print(f"field strength a of I (nm^3): {aI:.3e}")
print(f"separation R (nm): {R:.1f}")
print(f"radial strain of I at R: {radial_strain:+.3e}")
print(f"transverse strain of I at R: {hoop_strain:+.3e}")
print(f"trace of strain, numerical: {np.trace(strain):+.1e}")
print(f"generic scale |PI PV|/(4 pi M R^3) (meV): {1e3*scale:.3f}")
print(f"isotropic energy, largest numerical (meV): {1e3*np.max(np.abs(E_iso)):.1e}")
print(f"Gaussian width of each source (nm): {width:.2f}")
print(f"Gaussian pair at 0.3 nm, quadrature (meV): {1e3*E_gauss_near:.4f}")
print(f"Gaussian pair at 0.3 nm, overlap law (meV): {1e3*E_gauss_near_law:.4f}")
print(f"Gaussian pair at 1 nm, quadrature (meV): {1e3*E_gauss_far:.1e}")
for name, value in zip(("[100]", "[110]", "[111]"), E_cubic):
    print(f"cubic medium, R along {name} (meV): {1e3*value:+.3f}")
print(f"cubic medium, mean over directions (meV): {1e3*E_mean:+.1e}")
print(f"shift, 16 to 64 circle points (meV): {1e3*shift_angle:.1e}")
print(f"shift, series l_max 16 to 24 (meV): {1e3*shift_series:.1e}")
print(f"dipole anisotropy q of I (eV): {q_shape:.1f}, axis [110]")
print(f"shape term, R along axis (meV): {1e3*E_shape[0]:+.3f}")
print(f"shape term, R across axis (meV): {1e3*E_shape[1]:+.3f}")
print(f"core term, I to V along +[111] (meV): {1e3*E_core_plus:+.3f}")
print(f"core term, I to V along -[111] (meV): {1e3*E_core_minus:+.3f}")
print(f"leading R^-4 core law, +[111] (meV): {1e3*core_law/R**4:+.3f}")
print(f"softened vacancy, unrelaxed strain (meV): {1e3*E_soft_law:+.2e}")
print(f"free sphere radius (nm): {S:.0f}")
print(f"surface term, uniform (meV): {1e3*E_image:+.2e}")
print(f"Coulomb, charges +e and -e (meV): {1e3*E_coulomb:+.1f}")
print(f"kT at 300 K and 1300 K (meV): {1e3*kT[0]:.1f}, {1e3*kT[1]:.1f}")
print(f"distance where Coulomb = kT, 300 K (nm): {coulomb/kT[0]:.2f}")
print(f"distance where Coulomb = kT, 1300 K (nm): {coulomb/kT[1]:.2f}")
print("all assertions hold")
```

Printed output:

```
C11, C12, C44 (GPa, rough Si): 166.0 64.0 80.0
lattice constant (nm): 0.543; eps_r: 11.7
K, mu, M Voigt (GPa): 98.0, 68.4, 189.2
K, mu, M (eV/nm^3): 611.7, 426.9, 1180.9
Poisson ratio: 0.217
atomic volume (nm^3): 0.0200; bond (nm): 0.2351
relaxation volumes I, V (nm^3): +0.010, -0.010
dipole strengths I, V (eV): +6.117, -6.117
field strength a of I (nm^3): 4.122e-04
separation R (nm): 1.0
radial strain of I at R: -8.244e-04
transverse strain of I at R: +4.122e-04
trace of strain, numerical: +9.0e-10
generic scale |PI PV|/(4 pi M R^3) (meV): 2.521
isotropic energy, largest numerical (meV): 8.8e-06
Gaussian width of each source (nm): 0.10
Gaussian pair at 0.3 nm, quadrature (meV): 74.9624
Gaussian pair at 0.3 nm, overlap law (meV): 74.9624
Gaussian pair at 1 nm, quadrature (meV): 9.8e-09
cubic medium, R along [100] (meV): +2.003
cubic medium, R along [110] (meV): -0.893
cubic medium, R along [111] (meV): -2.028
cubic medium, mean over directions (meV): -2.1e-06
shift, 16 to 64 circle points (meV): 9.2e-07
shift, series l_max 16 to 24 (meV): 1.3e-03
dipole anisotropy q of I (eV): 3.0, axis [110]
shape term, R along axis (meV): -2.473
shape term, R across axis (meV): +1.237
core term, I to V along +[111] (meV): +1.582
core term, I to V along -[111] (meV): -16.418
leading R^-4 core law, +[111] (meV): +5.928
softened vacancy, unrelaxed strain (meV): -8.71e-03
free sphere radius (nm): 50
surface term, uniform (meV): +5.63e-05
Coulomb, charges +e and -e (meV): -123.1
kT at 300 K and 1300 K (meV): 25.9, 112.0
distance where Coulomb = kT, 300 K (nm): 4.76
distance where Coulomb = kT, 1300 K (nm): 1.10
all assertions hold
```
